**Fifteen microstates of two t2 electrons in a vacancy**

The program builds the 15 determinants of two electrons in the orbitals x, y, z and reduces them under the 24 operations of Td to 3T1 + 1T2 + 1E + 1A1. With U = (xx|xx), U' = (xx|yy) and J = (xy|xy), it asserts the term energies U' − J, U' + J, U − J and U + 2J by diagonalizing a Hamiltonian made from a symmetry-averaged random repulsion tensor. It also asserts that the explicit term states have the stated spin, symmetry and energy. For a model of four dangling orbitals with round parameters, the triplet lies 0.04 eV below 1E within the configuration a1² t2². For a bare a1–t2 gap of 1 eV, diagonalization in all 70 four-electron determinants reverses this order, with 1E lower by about 0.02 eV. A separate calculation with a tetragonal distortion, at fixed a1² t2², puts the relaxed singlet 0.24 eV below the relaxed triplet. The combined effect of mixing and distortion is not computed.

## Numerical verification

```python
"""Two electrons in the t2 level (x, y, z) of a Td vacancy.
Result under test: the 15 determinants reduce to 3T1 + 1T2 + 1E + 1A1, with
energies U'-J, U'+J, U-J, U+2J, where U=(xx|xx), U'=(xx|yy), J=(xy|xy).
Site model: u on-site repulsion, v intersite repulsion, k intersite exchange.
Spin-orbital index = 2*orbital + spin, spin 0 = up, 1 = down. Energies in eV.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar


def transfer_operators(n_orb, n_el):
    """Determinants and the matrices of c+_i c_j between them."""
    dets = list(itertools.combinations(range(2 * n_orb), n_el))
    where = {d: a for a, d in enumerate(dets)}
    G = np.zeros((2 * n_orb, 2 * n_orb, len(dets), len(dets)))
    for b, det in enumerate(dets):
        for j in det:
            rest = [m for m in det if m != j]
            for i in range(2 * n_orb):
                if i not in rest:
                    new = tuple(sorted(rest + [i]))
                    sign = (-1) ** (det.index(j) + new.index(i))
                    G[i, j, where[new], b] = sign
    return dets, where, G


def spin_squared(G):
    n = G.shape[0] // 2
    raise_spin = sum(G[2*p, 2*p+1] for p in range(n))
    sz = 0.5 * sum(G[2*p, 2*p] - G[2*p+1, 2*p+1] for p in range(n))
    return raise_spin.T @ raise_spin + sz @ sz + sz, sz


def spin_basis(S2, spin):
    vals, vecs = np.linalg.eigh(S2)
    return vecs[:, abs(vals - spin * (spin + 1)) < 1e-8]


def hamiltonian(G, h, eri):
    E = G[0::2, 0::2] + G[1::2, 1::2]
    n = len(h)
    H = np.einsum('pq,pqab->ab', h, E)
    Y = np.einsum('pqrs,rsab->pqab', eri, E)
    for p in range(n):
        for q in range(n):
            H = H + 0.5 * E[p, q] @ Y[p, q]
    return H - 0.5 * np.einsum('ps,psab->ab', np.einsum('pqqs->ps', eri), E)


def cubic_tensor(U, Up, J):
    eri = np.zeros((3, 3, 3, 3))
    for p in range(3):
        eri[p, p, p, p] = U
        for q in range(3):
            if p != q:
                eri[p, p, q, q] = Up
                eri[p, q, p, q] = eri[p, q, q, p] = J
    return eri


def term_energies(U, Up, J):
    return {'3T1': Up - J, '1E': U - J, '1T2': Up + J, '1A1': U + 2 * J}


dims = {'3T1': 9, '1E': 2, '1T2': 3, '1A1': 1}


def expected_levels(U, Up, J):
    en = term_energies(U, Up, J)
    return np.sort(np.concatenate([[en[t]] * dims[t] for t in dims]))


# Determinants, spin and the 24 operations of Td
dets, where, G = transfer_operators(3, 2)
S2, Sz = spin_squared(G)
B = {0: spin_basis(S2, 0), 1: spin_basis(S2, 1)}
assert len(dets) == 15 and B[0].shape[1] == 6 and B[1].shape[1] == 9

group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3))
            for col in range(3):
                R[perm[col], col] = signs[col]
            group.append(R)
assert len(group) == 24

class_key = {(1, 3): 'E', (1, 0): 'C3', (1, -1): 'C2',
             (-1, -1): 'S4', (-1, 1): 'sd'}
classes = ['E', 'C3', 'C2', 'S4', 'sd']
table = {'A1': [1, 1, 1, 1, 1], 'A2': [1, 1, 1, -1, -1],
         'E': [2, -1, 2, 0, 0], 'T1': [3, 0, -1, 1, -1],
         'T2': [3, 0, -1, -1, 1]}


def class_of(R):
    return class_key[(round(np.linalg.det(R)), round(np.trace(R)))]


names = [class_of(R) for R in group]
sizes = np.array([names.count(c) for c in classes])
rows = np.array(list(table.values()))
assert np.allclose((rows * sizes) @ rows.T, 24 * np.eye(5))


def act_on_determinants(R):
    big = np.kron(R, np.eye(2))
    return np.array([[np.linalg.det(big[np.ix_(a, b)]) for b in dets]
                     for a in dets])


D = [act_on_determinants(R) for R in group]
chars = {0: {}, 1: {}}
for R, M, name in zip(group, D, names):
    chi, chi2 = np.trace(R), np.trace(R @ R)
    for s, sign in ((0, 1), (1, -1)):
        value = np.trace(B[s].T @ M @ B[s]) / (2 * s + 1)
        assert abs(value - (chi**2 + sign * chi2) / 2) < 1e-9
        chars[s][name] = value

projector = {}
for irrep, row in table.items():
    projector[irrep] = row[0] / 24 * sum(
        row[classes.index(c)] * M for c, M in zip(names, D))
content = {}
for s in (0, 1):
    for irrep in table:
        tr = np.trace(B[s].T @ projector[irrep] @ B[s])
        count = tr / (table[irrep][0] * (2 * s + 1))
        assert abs(count - round(count)) < 1e-9
        content[f'{2*s+1}{irrep}'] = round(count)
assert {t for t, c in content.items() if c} == set(dims)
assert all(content[t] == 1 for t in dims)

# Only U, U', J survive the symmetry average of an arbitrary repulsion tensor
rng = np.random.default_rng(4)
A = rng.normal(size=(3, 3, 3, 3))
A = A + A.transpose(1, 0, 2, 3)
A = A + A.transpose(0, 1, 3, 2)
A = A + A.transpose(2, 3, 0, 1)
avg = sum(np.einsum('ap,bq,cr,ds,pqrs->abcd', R, R, R, R, A, optimize=True)
          for R in group) / 24
par = (avg[0, 0, 0, 0], avg[0, 0, 1, 1], avg[0, 1, 0, 1])
assert np.allclose(avg, cubic_tensor(*par), atol=1e-10)
H_random = hamiltonian(G, np.zeros((3, 3)), avg)
assert np.allclose(np.linalg.eigvalsh(H_random), expected_levels(*par))

# Explicit states: each must have the stated spin, symmetry and energy
states = []


def add_state(term, parts):
    vec = np.zeros(15)
    for det, coef in parts:
        vec[where[det]] = coef
    states.append((term, vec / np.linalg.norm(vec)))


for p, q in ((0, 1), (0, 2), (1, 2)):
    add_state('3T1', [((2*p, 2*q), 1)])
    add_state('3T1', [((2*p+1, 2*q+1), 1)])
    add_state('3T1', [((2*p, 2*q+1), 1), ((2*p+1, 2*q), 1)])
    add_state('1T2', [((2*p, 2*q+1), 1), ((2*p+1, 2*q), -1)])
for term, coefs in (('1A1', (1, 1, 1)), ('1E', (-1, -1, 2)),
                    ('1E', (1, -1, 0))):
    add_state(term, [((2*p, 2*p+1), coefs[p]) for p in range(3)])
V = np.array([vec for _, vec in states])
assert np.allclose(V @ V.T, np.eye(15))
for term, vec in states:
    s = (int(term[0]) - 1) // 2
    assert np.allclose(S2 @ vec, s * (s + 1) * vec)
    assert np.allclose(projector[term[1:]] @ vec, vec)
    assert np.allclose(H_random @ vec, term_energies(*par)[term] * vec)

# Spherical limit U = U' + 2J: degeneracies 9, 5, 1
sphere = np.linalg.eigvalsh(
    hamiltonian(G, np.zeros((3, 3)), cubic_tensor(1.0, 0.6, 0.2)))
assert np.ptp(sphere[:9]) < 1e-9 and np.ptp(sphere[9:14]) < 1e-9
assert sphere[9] - sphere[8] > 0.1 and sphere[14] - sphere[13] > 0.1

# Four dangling orbitals, transformed to a1, x, y, z
u, v, k, gap = 1.2, 0.4, 0.02, 1.0
site = np.zeros((4, 4, 4, 4))
for i in range(4):
    site[i, i, i, i] = u
    for j in range(4):
        if i != j:
            site[i, i, j, j] = v
            site[i, j, i, j] = site[i, j, j, i] = k
C = 0.5 * np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                    [1, -1, 1, -1], [1, -1, -1, 1]])
eri4 = np.einsum('ip,jq,kr,ls,ijkl->pqrs', C, C, C, C, site, optimize=True)
t2_eri = eri4[1:, 1:, 1:, 1:]
U, Up, J = t2_eri[0, 0, 0, 0], t2_eri[0, 0, 1, 1], t2_eri[0, 1, 0, 1]
assert np.allclose(t2_eri, cubic_tensor(U, Up, J))
assert np.allclose([U, Up, J], [(u + 3*v)/4 + 1.5*k, (u + 3*v)/4 - k/2,
                               (u - v)/4 + k/2])
H2 = hamiltonian(G, np.zeros((3, 3)), t2_eri)
levels2 = np.linalg.eigvalsh(H2)
assert np.allclose(levels2, expected_levels(U, Up, J))
energy = {t: next(vec @ H2 @ vec for name, vec in states if name == t)
          for t in dims}
first_gap = energy['1E'] - energy['3T1']
assert abs(first_gap - 2 * k) < 1e-10

# Configuration mixing: four electrons in a1 and t2
dets4, _, G4 = transfer_operators(4, 4)
S2_4, _ = spin_squared(G4)
B4 = {s: spin_basis(S2_4, s) for s in (0, 1)}
core = [a for a, d in enumerate(dets4) if d[:2] == (0, 1)]


def four_electron(gap_value):
    H = hamiltonian(G4, np.diag([-gap_value, 0, 0, 0]), eri4)
    result = {}
    for s in (0, 1):
        vals, vecs = np.linalg.eigh(B4[s].T @ H @ B4[s])
        weight = np.sum((B4[s] @ vecs[:, 0])[core] ** 2)
        result[s] = (vals[0], np.sum(vals - vals[0] < 1e-8), weight)
    return H, result


H4, full = four_electron(gap)
frozen = np.linalg.eigvalsh(H4[np.ix_(core, core)])
assert np.allclose(frozen - frozen[0], levels2 - levels2[0])
assert full[0][1] == 2 and full[1][1] == 9
full_gap = full[0][0] - full[1][0]
assert full_gap < 0 < first_gap
wide = four_electron(50.0)[1]
wide_gap = wide[0][0] - wide[1][0]
assert wide_gap > 0

# Tetragonal distortion: shifts (d, d, -2d), elastic cost d^2/E1
E1 = 0.15
shift = sum(w * (G[2*p, 2*p] + G[2*p+1, 2*p+1])
            for p, w in enumerate((1, 1, -2)))


def adiabatic(d, s):
    H = B[s].T @ (H2 + d * shift) @ B[s]
    return np.linalg.eigvalsh(H)[0] + d * d / E1


for d in (0.0, 0.05, 0.2, 0.4):
    formula = U + J/2 - d - np.sqrt((3*d + J/2)**2 + 2*J*J) + d*d/E1
    assert abs(adiabatic(d, 0) - formula) < 1e-9


def best_distortion(s):
    grid = np.linspace(-1, 1, 201)
    d0 = grid[np.argmin([adiabatic(d, s) for d in grid])]
    res = minimize_scalar(adiabatic, bounds=(d0 - 0.02, d0 + 0.02),
                          args=(s,), method='bounded',
                          options={'xatol': 1e-9})
    return res.x, res.fun


d_singlet, e_singlet = best_distortion(0)
d_triplet, e_triplet = best_distortion(1)
assert abs(energy['3T1'] - e_triplet - E1) < 1e-7
assert d_singlet > 0 and e_singlet < e_triplet
H_dist = B[0].T @ (H2 + d_singlet * shift) @ B[0]
ground = B[0] @ np.linalg.eigh(H_dist)[1][:, 0]
z2_weight = ground[where[(4, 5)]] ** 2
assert z2_weight > 0.5

# Spin-orbit splitting of 3T1 in first order, unreduced orbital momentum
zeta = 0.03
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
one_body = zeta * sum(np.kron(-1j * eps[a], pauli[a] / 2) for a in range(3))
H_so = np.einsum('ij,ijab->ab', one_body, G)
so_levels = np.linalg.eigvalsh(B[1].T @ H_so @ B[1])
so_width = np.ptp(so_levels)
assert abs(so_width - 1.5 * zeta) < 1e-10
temperature = 20.0
kT = constants.k * temperature / constants.e

# Output
print('number of determinants:', len(dets))
for m in (1, 0, -1):
    labels = [''.join('xyz'[i // 2] + '+-'[i % 2] for i in d)
              for a, d in enumerate(dets) if round(Sz[a, a]) == m]
    print(f'M_S = {m:+d}: {len(labels)} states:', ' '.join(labels))
print('class, size, character t2, singlet square, triplet square')
for c, n in zip(classes, sizes):
    chi = np.trace(group[names.index(c)])
    print(f'  {c:2s} {n:2d} {chi:4.0f} {round(chars[0][c]):4d}'
          f' {round(chars[1][c]):4d}')
print('terms found (count):', {t: c for t, c in content.items() if c})
print(f'inputs u, v, k = {u:.2f}, {v:.2f}, {k:.2f} eV')
print(f"integrals U, U', J = {U:.3f}, {Up:.3f}, {J:.3f} eV")
for t in dims:
    print(f'energy of {t} ({dims[t]} states) = {energy[t]:.3f} eV')
print(f'E(1E)-E(3T1) inside a1^2 t2^2 = {first_gap:.3f} eV')
print(f'bare a1-t2 gap = {gap:.2f} eV')
print('four-electron determinants:', len(dets4))
print(f'E(1E)-E(3T1) with full mixing = {full_gap:.4f} eV')
print(f'a1^2 t2^2 weight in lowest singlet = {full[0][2]:.3f}')
print(f'a1^2 t2^2 weight in lowest triplet = {full[1][2]:.3f}')
print(f'E(1E)-E(3T1), control with gap 50 eV = {wide_gap:.4f} eV')
print(f'one-electron relaxation energy E1 = {E1:.2f} eV')
print(f'singlet: best shift delta = {d_singlet:.4f} eV')
print(f'singlet: energy at minimum = {e_singlet:.4f} eV')
print(f"singlet: gain from cubic 1E = {energy['1E'] - e_singlet:.4f} eV")
print(f'singlet: weight of z^2 at minimum = {z2_weight:.3f}')
print(f'triplet: best shift delta = {d_triplet:.4f} eV')
print(f'triplet: energy at minimum = {e_triplet:.4f} eV')
print(f'triplet minus singlet minimum = {e_triplet - e_singlet:.4f} eV')
print(f'spin-orbit strength zeta = {zeta:.3f} eV')
print(f'spin-orbit width of 3T1 = {so_width:.4f} eV')
print(f'kT at {temperature:.0f} K = {kT:.5f} eV')
print('finished without a failed check')
```

Output:

```
number of determinants: 15
M_S = +1: 3 states: x+y+ x+z+ y+z+
M_S = +0: 9 states: x+x- x+y- x+z- x-y+ x-z+ y+y- y+z- y-z+ z+z-
M_S = -1: 3 states: x-y- x-z- y-z-
class, size, character t2, singlet square, triplet square
  E   1    3    6    3
  C3  8    0    0    0
  C2  3   -1    2   -1
  S4  6   -1    0    1
  sd  6    1    2   -1
terms found (count): {'1A1': 1, '1E': 1, '1T2': 1, '3T1': 1}
inputs u, v, k = 1.20, 0.40, 0.02 eV
integrals U, U', J = 0.630, 0.590, 0.210 eV
energy of 3T1 (9 states) = 0.380 eV
energy of 1E (2 states) = 0.420 eV
energy of 1T2 (3 states) = 0.800 eV
energy of 1A1 (1 states) = 1.050 eV
E(1E)-E(3T1) inside a1^2 t2^2 = 0.040 eV
bare a1-t2 gap = 1.00 eV
four-electron determinants: 70
E(1E)-E(3T1) with full mixing = -0.0196 eV
a1^2 t2^2 weight in lowest singlet = 0.889
a1^2 t2^2 weight in lowest triplet = 0.882
E(1E)-E(3T1), control with gap 50 eV = 0.0372 eV
one-electron relaxation energy E1 = 0.15 eV
singlet: best shift delta = 0.2903 eV
singlet: energy at minimum = -0.0136 eV
singlet: gain from cubic 1E = 0.4336 eV
singlet: weight of z^2 at minimum = 0.978
triplet: best shift delta = -0.1500 eV
triplet: energy at minimum = 0.2300 eV
triplet minus singlet minimum = 0.2436 eV
spin-orbit strength zeta = 0.030 eV
spin-orbit width of 3T1 = 0.0450 eV
kT at 20 K = 0.00172 eV
finished without a failed check
```
